# The Double-Hybrid Gradient and the Exchange-Correlation Kernel in Its Z-Vector Equation: a program that tests the result

```python
# Result under test: the analytic nuclear gradient of a closed-shell double hybrid
#   E = E_KS[D] + c_os*E_os + c_ss*E_ss   (second-order terms on KS orbitals)
# is dE/dR = Enuc^R + Tr[(D+P)h^R] + sum Gamma (mn|ls)^R + XC^R - Tr[W S^R].
# D: SCF density matrix; P: relaxed second-order density; W: orthonormality multiplier.
# P(virtual,occupied) solves a Z-vector equation whose response operator is
#   G[P] = J[P] - (ax/2) K[P] + fxc[P], with fxc the kernel of the SCF hybrid.
# Reference values: finite differences of fully reconverged energies.
# Atomic units throughout unless a printed label says otherwise.
from types import SimpleNamespace
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, dft, scf, mp, lib

lib.num_threads(1)
SYMBOLS = ['O', 'H', 'H']
BASIS = 'cc-pvdz'
AX, XC = 0.53, '0.47*B88,0.73*LYP'
C_OS = C_SS = 0.27
ATOM_GRID = {'O': (50, 194), 'H': (50, 194)}


def make_mol(xyz):
    atoms = [[sym, tuple(r)] for sym, r in zip(SYMBOLS, xyz.tolist())]
    return gto.M(atom=atoms, unit='Bohr', basis=BASIS, verbose=0)


def molecular_grid(mol):
    g = dft.gen_grid.Grids(mol)
    g.verbose = 0
    g.atom_grid = ATOM_GRID
    g.prune = None
    g.build()
    ao = mol.eval_gto('GTOval_sph', g.coords)
    keep = (ao**2).sum(axis=1) > 1e-9      # drop points with negligible density
    return g.coords[keep], g.weights[keep]


def density_on_grid(ao, P):
    """Density and its gradient, shape (4, points)."""
    r = np.einsum('gm,kgm->kg', ao[0] @ P, ao[:4])
    r[1:] *= 2
    return r


def field_matrix(ao, field):
    """Matrix of a potential acting on (rho, grad rho); weights are in field."""
    half = field.copy()
    half[0] *= 0.5
    m = ao[0].T @ np.einsum('kg,kgm->gm', half, ao[:4])
    return m + m.T


def xc_potential(xc, r, w):
    exc, v = dft.libxc.eval_xc(xc, r, spin=0, deriv=1)[:2]
    field = np.vstack([v[0][None], 2 * v[1] * r[1:]]) * w
    return w @ (exc * r[0]), field


def solve_ks(xyz, ax, xc, grid=None, guess=None, efield=0.0):
    """Self-consistent hybrid KS solution; efield couples to electronic z."""
    mol = make_mol(xyz)
    n, no = mol.nao, mol.nelectron // 2
    S = mol.intor('int1e_ovlp')
    h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
    h = h + efield * mol.intor('int1e_r')[2]
    eri = mol.intor('int2e').reshape(n, n, n, n)
    exch = eri.transpose(0, 2, 1, 3)
    coul = (eri - 0.5 * ax * exch).reshape(n * n, n * n)
    ao = w = None
    if xc:
        points, w = grid if grid is not None else molecular_grid(mol)
        ao = np.ascontiguousarray(mol.eval_gto('GTOval_sph_deriv1', points))
    P = np.asarray(scf.hf.init_guess_by_minao(mol)) if guess is None else guess
    focks, errors = [], []
    for _ in range(80):
        two = (coul @ P.ravel()).reshape(n, n)
        F = h + two
        energy = mol.energy_nuc() + np.sum(P * (h + 0.5 * two))
        if xc:
            exc, field = xc_potential(xc, density_on_grid(ao, P), w)
            energy += exc
            F = F + field_matrix(ao, field)
        err = F @ P @ S - S @ P @ F
        if abs(err).max() < 3e-10:
            break
        focks = (focks + [F])[-8:]
        errors = (errors + [err.ravel()])[-8:]
        norm = np.array([np.linalg.norm(e) for e in errors])
        unit = np.array(errors) / norm[:, None]
        y = np.linalg.lstsq(unit @ unit.T, norm.min() / norm, rcond=1e-13)[0]
        c = y / norm
        c /= c.sum()
        C = eigh(sum(a * f for a, f in zip(c, focks)), S)[1]
        P = 2 * C[:, :no] @ C[:, :no].T
    else:
        raise RuntimeError('SCF did not converge')
    eps, C = eigh(F, S)
    return SimpleNamespace(mol=mol, no=no, h=h, eri=eri, coul=coul, ao=ao, w=w,
                           grid=grid, P=P, C=C, eps=eps, energy=energy, ax=ax, xc=xc)


def amplitudes(st):
    Co, Cv = st.C[:, :st.no], st.C[:, st.no:]
    K = np.einsum('mnls,mi,na,lj,sb->iajb', st.eri, Co, Cv, Co, Cv, optimize=True)
    gap = st.eps[:st.no, None] - st.eps[None, st.no:]
    return K, K / (gap[:, :, None, None] + gap[None, None])


def energy_parts(st):
    """SCF energy, opposite-spin and same-spin second-order energies."""
    K, T = amplitudes(st)
    return np.array([st.energy, np.sum(K * T),
                     np.sum((K - K.transpose(0, 3, 2, 1)) * T)])


def prepare_kernel(st):
    """Second functional derivatives at the converged density."""
    if st.xc:
        st.r0 = density_on_grid(st.ao, st.P)
        st.v, st.f = dft.libxc.eval_xc(st.xc, st.r0, spin=0, deriv=2)[1:3]


def kernel_field(st, P):
    r0, r2, v, f = st.r0, density_on_grid(st.ao, P), st.v, st.f
    s = 2 * (r0[1:] * r2[1:]).sum(axis=0)
    scalar = f[0] * r2[0] + f[1] * s
    vector = 2 * (f[1] * r2[0] + f[2] * s) * r0[1:] + 2 * v[1] * r2[1:]
    return np.vstack([scalar[None], vector]) * st.w


def response(st, P, kernel=True):
    G = (st.coul @ P.ravel()).reshape(P.shape)
    if st.xc and kernel:
        G = G + field_matrix(st.ao, kernel_field(st, P))
    return G


def integral_part(st, Tt):
    """Orbital derivative of 2*sum Tt*(ia|jb) at fixed amplitudes."""
    no, C = st.no, st.C
    M = np.einsum('mnls,mp,nq,lj,sb->pqjb', st.eri, C, C, C[:, :no], C[:, no:],
                  optimize=True)
    out = np.zeros_like(C)
    out[:, :no] = 4 * np.einsum('pajb,iajb->pi', M[:, no:], Tt, optimize=True)
    out[:, no:] = 4 * np.einsum('pijb,iajb->pa', M[:, :no], Tt, optimize=True)
    return out


def relaxed_density(st, c_os, c_ss, kernel=True):
    """Second-order density in the MO basis, with the Z-vector block."""
    no, C = st.no, st.C
    Co, Cv = C[:, :no], C[:, no:]
    T = amplitudes(st)[1]
    Tt = (c_os + c_ss) * T - c_ss * T.transpose(0, 3, 2, 1)
    P = np.zeros_like(C)
    P[:no, :no] = -2 * np.einsum('iakb,jakb->ij', Tt, T, optimize=True)
    P[no:, no:] = 2 * np.einsum('iajc,ibjc->ab', Tt, T, optimize=True)
    I = integral_part(st, Tt)
    gap = st.eps[no:, None] - st.eps[None, :no]

    def hessian(z):
        d = Cv @ z @ Co.T
        return gap * z + 2 * Cv.T @ response(st, d + d.T, kernel) @ Co

    res = -(I[no:, :no] - I[:no, no:].T) / 2
    res = res - 2 * Cv.T @ response(st, C @ P @ C.T, kernel) @ Co
    z = np.zeros_like(res)
    pre = res / gap
    step = pre.copy()
    rz = np.sum(res * pre)
    for count in range(1, 101):            # preconditioned conjugate gradients
        Hs = hessian(step)
        curvature = np.sum(step * Hs)
        assert curvature > 0
        z += rz / curvature * step
        res = res - rz / curvature * Hs
        if abs(res).max() < 1e-10:
            break
        pre = res / gap
        new = np.sum(res * pre)
        step = pre + new / rz * step
        rz = new
    else:
        raise RuntimeError('Z-vector equation did not converge')
    P[no:, :no], P[:no, no:] = z, z.T
    return P, Tt, count


def xc_skeleton(ao, field, P):
    """Derivative from moving basis functions at fixed density matrix, per AO."""
    second = [[4, 5, 6], [5, 7, 8], [6, 8, 9]]
    d = ao[:4] @ P
    q = np.einsum('kg,kgm->gm', field, d)
    out = np.zeros((P.shape[0], 3))
    for x in range(3):
        out[:, x] = np.einsum('gm,gm->m', ao[1 + x], q)
        for k in range(3):
            out[:, x] += field[1 + k] @ (ao[second[x][k]] * d[0])
    return -2 * out


def gradient(st, Pmo, Tt, skeleton_kernel=True):
    """Analytic gradient and the largest asymmetry of the multiplier matrix."""
    mol, no, C, D = st.mol, st.no, st.C, st.P
    Co, Cv = C[:, :no], C[:, no:]
    P = C @ Pmo @ C.T
    A = 2 * st.eps[:, None] * Pmo + integral_part(st, Tt)
    A[:, :no] += 4 * C.T @ response(st, P) @ Co + 4 * np.diag(st.eps)[:, :no]
    W = C @ (A + A.T) @ C.T / 4
    n = mol.nao
    mixed = D / 2 + P
    gam = np.einsum('mn,ls->mnls', mixed, D)
    gam = gam - st.ax / 2 * np.einsum('ml,ns->mnls', mixed, D)
    gam = gam + 2 * np.einsum('iajb,mi,na,lj,sb->mnls', Tt, Co, Cv, Co, Cv,
                              optimize=True)
    gam = (gam + np.einsum('nmls->mnls', gam) + np.einsum('lsmn->mnls', gam)
           + np.einsum('lsnm->mnls', gam))
    ip2 = mol.intor('int2e_ip1').reshape(3, n, n, n, n)
    per_ao = -np.einsum('xmnls,mnls->mx', ip2, gam)
    ip1 = mol.intor('int1e_ipkin') + mol.intor('int1e_ipnuc')
    per_ao -= 2 * np.einsum('xmn,mn->mx', ip1, D + P)
    per_ao += 2 * np.einsum('xmn,mn->mx', mol.intor('int1e_ipovlp'), W)
    if st.xc:
        ao = np.ascontiguousarray(mol.eval_gto('GTOval_sph_deriv2', st.grid[0]))
        first = xc_potential(st.xc, st.r0, st.w)[1]
        on_scf = first + kernel_field(st, P) if skeleton_kernel else first
        per_ao += xc_skeleton(ao, on_scf, D) + xc_skeleton(ao, first, P)
    g = np.array([per_ao[a:b].sum(axis=0) for a, b in mol.aoslice_by_atom()[:, 2:4]])
    R, Z = mol.atom_coords(), mol.atom_charges()
    for a in range(mol.natm):
        with mol.with_rinv_at_nucleus(a):
            g[a] -= 2 * Z[a] * np.einsum('xmn,mn->x', mol.intor('int1e_iprinv'), D + P)
        for b in range(mol.natm):
            if a != b:
                d = R[a] - R[b]
                g[a] -= Z[a] * Z[b] * d / np.linalg.norm(d)**3
    return g, abs(A - A.T).max()


# ---------------------------------------------------------------- reference point
bond, angle = 1.80, 105.0
half = np.radians(angle) / 2
unit_bond = np.array([0.0, np.sin(half), np.cos(half)])
xyz = np.array([[0, 0, 0], bond * unit_bond, bond * unit_bond * [1, -1, 1]])
grid = molecular_grid(make_mol(xyz))
ref = solve_ks(xyz, AX, XC, grid)
prepare_kernel(ref)
parts = energy_parts(ref)
coef = np.array([1.0, C_OS, C_SS])

check = dft.RKS(ref.mol)
check.xc = '0.53*HF+0.47*B88,0.73*LYP'
check.grids.atom_grid = ATOM_GRID
check.grids.prune = None
scf_difference = abs(check.energy_tot(dm=ref.P) - ref.energy)
assert scf_difference < 5e-6               # small-density points treated differently

no = ref.no
Pmo, Tt, iterations = relaxed_density(ref, C_OS, C_SS)
grad, asymmetry = gradient(ref, Pmo, Tt)
assert asymmetry < 1e-7
grad_scf = gradient(ref, 0 * Pmo, 0 * Tt)[0]
Pao = ref.C @ Pmo @ ref.C.T

# Kernel action against a finite difference of the XC potential matrix
h_k = 0.05
vp, vm = [field_matrix(ref.ao, xc_potential(XC, density_on_grid(
    ref.ao, ref.P + s * h_k * Pao), ref.w)[1]) for s in (1, -1)]
kernel_matrix = field_matrix(ref.ao, kernel_field(ref, Pao))
kernel_error = abs((vp - vm) / (2 * h_k) - kernel_matrix).max()
assert kernel_error < 1e-6 and abs(kernel_matrix).max() > 1e-4

# Nuclear gradient against reconverged energies, quadrature fixed in space
h_r = 1e-3
components = [(0, 2), (1, 1), (1, 2)]
names = ['O z', 'H1 y', 'H1 z']


def displaced_parts(atom, axis, fixed=True):
    values = []
    for sign in (1, -1):
        moved = xyz.copy()
        moved[atom, axis] += sign * h_r
        g = grid if fixed else None
        values.append(energy_parts(solve_ks(moved, AX, XC, g, ref.P)))
    return (values[0] - values[1]) / (2 * h_r)


numeric_parts = np.array([displaced_parts(*c) for c in components])
numeric = numeric_parts @ coef
analytic = np.array([grad[c] for c in components])
fd_error = abs(analytic - numeric).max()
assert fd_error < 2e-6                      # central-difference truncation

# The same energies with unequal spin scaling
other = (0.40, 0.10)
P_other, T_other, _ = relaxed_density(ref, *other)
g_other = gradient(ref, P_other, T_other)[0]
spin_error = max(abs(g_other[c] - row @ np.array([1.0, *other]))
                 for c, row in zip(components, numeric_parts))
assert spin_error < 2e-6

# Quadrature that moves with the nuclei
moving = displaced_parts(1, 1, fixed=False) @ coef
grid_effect = moving - grad[1, 1]
assert abs(grid_effect) < 1e-3

# Deliberate omissions
P_nok, T_nok, _ = relaxed_density(ref, C_OS, C_SS, kernel=False)
error_nok = abs(gradient(ref, P_nok, T_nok)[0] - grad).max()
error_skel = abs(gradient(ref, Pmo, Tt, skeleton_kernel=False)[0] - grad).max()
P_unrel = Pmo.copy()
P_unrel[no:, :no] = 0
P_unrel[:no, no:] = 0
error_unrel = abs(gradient(ref, P_unrel, Tt)[0] - grad).max()
assert min(error_nok, error_skel, error_unrel) > 5 * fd_error

# Relaxed dipole against energies in an electric field
h_f = 5e-4
ep, em = [energy_parts(solve_ks(xyz, AX, XC, grid, ref.P, s * h_f)) @ coef
          for s in (1, -1)]
zmat = ref.mol.intor('int1e_r')[2]
nuclear_dipole = ref.mol.atom_charges() @ xyz[:, 2]
dipole = nuclear_dipole - np.sum((ref.P + Pao) * zmat)
dipole_fd = nuclear_dipole - (ep - em) / (2 * h_f)
dipole_scf = nuclear_dipole - np.sum(ref.P * zmat)
dipole_nok = nuclear_dipole - np.sum((ref.P + ref.C @ P_nok @ ref.C.T) * zmat)
assert abs(dipole - dipole_fd) < 5e-6

# MP2 limit: full exchange and no density functional, energies from PySCF
hf = solve_ks(xyz, 1.0, '')
P_hf, T_hf, _ = relaxed_density(hf, 1.0, 1.0)
g_hf = gradient(hf, P_hf, T_hf)[0]
direction = np.array([[0.3, -0.2, 0.5], [0.1, 0.6, -0.4], [-0.2, 0.3, 0.7]])
direction /= np.linalg.norm(direction)


def pyscf_mp2(geometry):
    mf = scf.RHF(make_mol(geometry))
    mf.conv_tol, mf.conv_tol_grad = 1e-12, 1e-8
    mf.kernel()
    return mf.e_tot + mp.MP2(mf).kernel()[0]


mp2_fd = (pyscf_mp2(xyz + h_r * direction) - pyscf_mp2(xyz - h_r * direction)) / (2 * h_r)
mp2_an = np.sum(g_hf * direction)
assert abs(mp2_fd - mp2_an) < 2e-6

# Singles energy that the functional leaves out
n = ref.mol.nao
full = (ref.eri - 0.5 * ref.eri.transpose(0, 2, 1, 3)).reshape(n * n, n * n)
f_hf = ref.C.T @ (ref.h + (full @ ref.P.ravel()).reshape(n, n)) @ ref.C
gap = ref.eps[no:, None] - ref.eps[None, :no]
singles = -2 * np.sum(f_hf[no:, :no]**2 / gap)

stretch = grad[1] @ unit_bond
stretch_scf = grad_scf[1] @ unit_bond
to_ev_ang = (physical_constants['Hartree energy in eV'][0]
             / (physical_constants['Bohr radius'][0] * 1e10))

print(f'O-H distance: {bond:.2f} bohr; H-O-H angle: {angle:.1f} degrees')
print(f'Basis functions: {n}; occupied orbitals: {no}; grid points: {len(grid[1])}')
print(f'Exchange fraction ax: {AX:.2f}; c_os: {C_OS:.2f}; c_ss: {C_SS:.2f}')
print(f'SCF energy: {parts[0]:.8f} hartree')
print(f'SCF energy difference from PySCF: {scf_difference:.1e} hartree')
print(f'Unscaled opposite-spin energy: {parts[1]:.8f} hartree')
print(f'Unscaled same-spin energy: {parts[2]:.8f} hartree')
print(f'Scaled second-order energy: {parts[1:] @ coef[1:]:.8f} hartree')
print(f'Double-hybrid energy: {parts @ coef:.8f} hartree')
print(f'Omitted singles energy, unscaled: {singles:.3e} hartree')
print(f'Z-vector iterations: {iterations}')
print(f'Trace of P, occupied block: {np.trace(Pmo[:no, :no]):.6f} electrons')
print(f'Trace of P, virtual block: {np.trace(Pmo[no:, no:]):.6f} electrons')
print(f'Largest |P_ai|: {abs(Pmo[no:, :no]).max():.6f} (dimensionless)')
print(f'Multiplier asymmetry: {asymmetry:.1e} hartree')
print(f'Largest kernel matrix element: {abs(kernel_matrix).max():.3e} hartree')
print(f'Kernel finite-difference error: {kernel_error:.1e} hartree')
print(f'Nuclear displacement: {h_r:.0e} bohr; field step: {h_f:.0e} a.u.')
print('Gradient, hartree/bohr: SCF part, second-order part, total, finite difference')
for name, c, num in zip(names, components, numeric):
    print(f'  {name}: {grad_scf[c]:.7f}  {grad[c] - grad_scf[c]:.7f}  '
          f'{grad[c]:.7f}  {num:.7f}')
print(f'Largest gradient error: {fd_error:.1e} hartree/bohr')
print(f'Test scalings c_os, c_ss: {other[0]:.2f}, {other[1]:.2f}')
print(f'Gradient error with test scalings: {spin_error:.1e} hartree/bohr')
print(f'H1 y, moving-grid finite difference: {moving:.7f} hartree/bohr')
print(f'H1 y, moving minus fixed grid: {grid_effect:.1e} hartree/bohr')
print(f'Sum of z gradients over atoms: {grad[:, 2].sum():.1e} hartree/bohr')
print(f'Error, no kernel in Z-vector equation: {error_nok:.2e} hartree/bohr')
print(f'Error, no kernel in explicit derivative: {error_skel:.2e} hartree/bohr')
print(f'Error, no orbital relaxation: {error_unrel:.2e} hartree/bohr')
print(f'Dipole z, SCF density: {dipole_scf:.6f} a.u.')
print(f'Dipole z, relaxed density: {dipole:.6f} a.u.')
print(f'Dipole z, field finite difference: {dipole_fd:.6f} a.u.')
print(f'Dipole z, no kernel in Z-vector equation: {dipole_nok:.6f} a.u.')
print(f'MP2 limit, directional gradient: {mp2_an:.7f} hartree/bohr')
print(f'MP2 limit, PySCF finite difference: {mp2_fd:.7f} hartree/bohr')
print(f'One-bond stretch derivative, SCF part: {stretch_scf:.6f} hartree/bohr')
print(f'One-bond stretch derivative, second-order: {stretch - stretch_scf:.6f} hartree/bohr')
print(f'One-bond stretch derivative, total: {stretch:.6f} hartree/bohr')
print(f'One-bond stretch derivative, total: {stretch * to_ev_ang:.4f} eV/angstrom')
print('verified')
```

Printed output:

```
O-H distance: 1.80 bohr; H-O-H angle: 105.0 degrees
Basis functions: 24; occupied orbitals: 5; grid points: 27857
Exchange fraction ax: 0.53; c_os: 0.27; c_ss: 0.27
SCF energy: -76.28839967 hartree
SCF energy difference from PySCF: 2.8e-11 hartree
Unscaled opposite-spin energy: -0.18046172 hartree
Unscaled same-spin energy: -0.06078653 hartree
Scaled second-order energy: -0.06513703 hartree
Double-hybrid energy: -76.35353670 hartree
Omitted singles energy, unscaled: -1.199e-03 hartree
Z-vector iterations: 9
Trace of P, occupied block: -0.038991 electrons
Trace of P, virtual block: 0.038991 electrons
Largest |P_ai|: 0.006270 (dimensionless)
Multiplier asymmetry: 1.2e-10 hartree
Largest kernel matrix element: 4.101e-04 hartree
Kernel finite-difference error: 1.3e-10 hartree
Nuclear displacement: 1e-03 bohr; field step: 5e-04 a.u.
Gradient, hartree/bohr: SCF part, second-order part, total, finite difference
  O z: 0.0085922  0.0111805  0.0197727  0.0197727
  H1 y: -0.0025222  -0.0053611  -0.0078833  -0.0078834
  H1 z: -0.0042879  -0.0055903  -0.0098782  -0.0098782
Largest gradient error: 1.4e-07 hartree/bohr
Test scalings c_os, c_ss: 0.40, 0.10
Gradient error with test scalings: 1.4e-07 hartree/bohr
H1 y, moving-grid finite difference: -0.0078833 hartree/bohr
H1 y, moving minus fixed grid: 2.4e-08 hartree/bohr
Sum of z gradients over atoms: 1.6e-05 hartree/bohr
Error, no kernel in Z-vector equation: 1.60e-04 hartree/bohr
Error, no kernel in explicit derivative: 4.53e-04 hartree/bohr
Error, no orbital relaxation: 8.66e-03 hartree/bohr
Dipole z, SCF density: 0.773262 a.u.
Dipole z, relaxed density: 0.757452 a.u.
Dipole z, field finite difference: 0.757451 a.u.
Dipole z, no kernel in Z-vector equation: 0.758305 a.u.
MP2 limit, directional gradient: 0.0041031 hartree/bohr
MP2 limit, PySCF finite difference: 0.0041031 hartree/bohr
One-bond stretch derivative, SCF part: -0.004611 hartree/bohr
One-bond stretch derivative, second-order: -0.007656 hartree/bohr
One-bond stretch derivative, total: -0.012268 hartree/bohr
One-bond stretch derivative, total: -0.6308 eV/angstrom
verified
```
